Surface energy and the product D_v c_v from ripening loops and voids

Two quenched aluminium crystals are annealed at the same temperature. One contains vacancy loops, the other contains voids, and neither contains both. In each crystal the large defects grow by taking vacancies from the small ones. This page shows how the two growth records together give the surface energy γ of the void walls and the product D_v c_v, where D_v is the vacancy diffusivity and c_v the equilibrium vacancy site fraction.

1. The readings

All readings were made up for this exercise and rounded as data are. The temperature is 550 K. Mean radii were read after 1, 2, 3, 4 and 5 equal intervals. The interval is Δ_L = 7200 s for the loops and Δ_V = 72000 s for the voids.

Reading | mean loop radius (nm) | mean void radius (nm)
1 | 340 | 46.4
2 | 452 | 56.2
3 | 551 | 64.5
4 | 624 | 70.0
5 | 702 | 75.8

Each mean is taken over n = 900 defects, with a fresh area counted each time. Three further readings belong to the loop crystal:
- The loop density is 8.4 × 10¹⁰ per cm³ at reading 1 and 2.0 × 10¹⁰ per cm³ at reading 5, each with a standard error of 5.0 percent.
- At reading 5, 219 of the 900 loops are larger than 5/4 of the mean radius.

Wanted: D_v c_v, γ, the vacancy fraction stored in the loops, and their errors.

2. Premises

- The loops are circular, perfect prismatic vacancy loops with Burgers vector b normal to their plane. The voids are spherical and free of gas.
- The crystal is elastically isotropic, with shear modulus μ and Poisson ratio ν. The surface energy γ is isotropic.
- Vacancies move by quasi-steady diffusion, and each defect is in local equilibrium with the vacancies at its edge or surface.
- The defects are far apart and share one mean vacancy fraction c̄. Other sinks are inactive, and the vacancies in solution are left out of the balance.
- The size distribution has reached its scaled form by reading 1.

3. Growth rate of one loop

Write L = ln(8R/r₀), where r₀ is the core parameter. For r₀ ≪ R the energy of the loop is

E = μb²R (L − 1) / [2(1 − ν)].

The loop holds n_v = πR²b/Ω vacancies, with Ω the atomic volume. One more vacancy raises the energy by

dE/dn_v = (dE/dR) / (2πRb/Ω) = μbΩL / [4π(1 − ν)R].

Local equilibrium sets the vacancy fraction at the loop to c_R = c_v exp[(dE/dn_v)/k_BT]. For dE/dn_v ≪ k_BT this becomes

c_R = c_v {1 + μbΩL / [4π(1 − ν)R k_BT]}.

For diffusion the loop is a thin torus. Its capacitance (in the convention where a sphere of radius R has capacitance R) is C = πR/L for r₀ ≪ R. The tube radius is taken equal to the core parameter r₀, so the same L appears in the energy and in the capacitance. The loop gains vacancies at the rate

dn_v/dt = 4πC D_v (c̄ − c_R)/Ω.

Let R* be the radius at which a loop neither grows nor shrinks, and L* its logarithm. Then c̄ = c_R(R*). Dividing by dn_v/dR = 2πRb/Ω gives

dR/dt = k_L [(L*/L)/R* − 1/R], with k_L = μΩD_v c_v / [2(1 − ν)k_BT].

The logarithm has cancelled from the 1/R term. In the other term the ratio L*/L is now replaced by 1, which is one more premise:

dR/dt = k_L (1/R* − 1/R).

4. From one loop to the mean radius

The stored vacancies are conserved, so the sum of R² over all loops is constant. Hence the sum of R dR/dt, which is k_L times the sum of (R/R* − 1), vanishes. It follows that R* is the mean radius, the quantity in the table.

With u = R/R* the rate law becomes

R*² du/dt = k_L v(u), v = 1 − 1/u − qu, q = R*(dR*/dt)/k_L.

In the scaled state q is constant. The Lifshitz–Slyozov–Wagner condition selects the q for which v has a double zero. This is the maximum of 1/u − 1/u², which lies at u = 2 and gives q = 1/4. Then

v = −(2 − u)²/(4u), and R*² = R₁² + k_L(t − t₁)/2.

Here R₁ and t₁ belong to reading 1. If R₁ is small enough to drop and time is counted from t₁, this is R*² = k_L t/2. Since N R*² is constant, the loop density N then falls as 1/t.

Let Φ(u) be the fraction of loops above scaled size u, and g = −dΦ/du the distribution. The number NΦ changes because loops cross u, so d(NΦ)/dt = N g du/dt. With N ∝ 1/R*² this gives dΦ/du = 2qΦ/v. The solution with Φ(0) = 1 is

Φ = 4(2 − u)⁻² exp[−2u/(2 − u)],
g = 8u(2 − u)⁻⁴ exp[−2u/(2 − u)], for 0 < u < 2.

Substituting y = u/(2 − u) in the moments gives ⟨u⟩ = 1 and

⟨u²⟩ = 4 − 8e²E₁(2) = 1.109, where E₁(2) is the integral of e⁻ˢ/s from s = 2 to infinity.

5. The same steps for voids

A void of radius R has c_R = c_v[1 + 2γΩ/(Rk_BT)] and capacitance R. It holds (4/3)πR³/Ω vacancies, so

dR/dt = (A/R)(1/R* − 1/R), A = 2γΩD_v c_v/(k_BT).

Now the sum of R³ is conserved, and R* is again the mean radius. The scaled velocity is v = (u − 1)/u² − qu with q = R*²(dR*/dt)/A. Its double zero lies at u = 3/2 with q = 4/27, which gives

R*³ = R₁³ + B(t − t₁), B = (4/9)A = 8γΩD_v c_v/(9k_BT).

With N ∝ 1/R*³ the crossing argument gives dΦ/du = 3qΦ/v, and hence

Φ = (1 + u/3)^(−4/3) (1 − 2u/3)^(−5/3) exp[−u/(3/2 − u)], for 0 < u < 3/2.

Twice the integral of uΦ is ⟨u²⟩ = 1.046.

6. Solving for the unknowns

Call the slope of the loop record S = k_L/2. Then

S = μΩD_v c_v / [4(1 − ν)k_BT], B = 8γΩD_v c_v/(9k_BT).

The first equation contains D_v c_v but no γ:

D_v c_v = 4(1 − ν)k_BT S/(μΩ).

In the ratio B/S the atomic volume, the temperature and D_v c_v all drop out:

γ = 9μB / [32(1 − ν)S].

So γ needs two slopes and the elastic constants, but neither the diffusivity nor the vacancy fraction.

Slopes. For five equally spaced readings y₁ to y₅, the least-squares line has slope [2(y₅ − y₁) + y₄ − y₂]/(10Δ). With y = R² for loops and y = R³ for voids:

S = 13.0 nm²/s
B = 1.16 nm³/s

Elastic constants. The compiled room-temperature values for aluminium listed by D. N. Blaschke are C₁₁ = 106.75 GPa, C₁₂ = 60.41 GPa and C₄₄ = 28.34 GPa. The model assumes that they hold at the annealing temperature. The Voigt average gives

μ = (C₁₁ − C₁₂ + 3 × C₄₄)/5 = 26.3 GPa.

With bulk modulus κ = (C₁₁ + 2C₁₂)/3,

ν = (3κ − 2μ)/(6κ + 2μ) = 0.345.

Results. With an assumed atomic volume Ω = 0.017 nm³,

D_v c_v = 5.81 × 10⁻¹⁹ m²/s
γ = 1.00 J/m²

Stored vacancies. A loop takes up the fraction πR²b of unit volume, so the site fraction of vacancies in loops is X = πbN⟨u²⟩R*². With an assumed b = 0.29 nm, reading 5 gives X = 9.96 × 10⁻⁶ and reading 1 gives X = 9.81 × 10⁻⁶.

7. How errors in the data carry through

Counting error. The model itself supplies the spread of radii. The mean of n independent radii has relative standard error

ε = √[(⟨u²⟩ − 1)/n],

which is 1.1 percent for loops and 0.72 percent for voids. To first order, an error δR in one radius shifts R² by 2R δR and R³ by 3R² δR. The slope is a linear sum of these, and the readings are independent, so the variances add:

σ_S = 2ε_L √(4R₁⁴ + R₂⁴ + R₄⁴ + 4R₅⁴) / (10Δ_L)
σ_B = 3ε_V √(4R₁⁶ + R₂⁶ + R₄⁶ + 4R₅⁶) / (10Δ_V)

The results are σ_S/S = 2.6 percent and σ_B/B = 2.5 percent.

Parameters. Taking logarithms of the two solution formulas gives

δ(D_v c_v)/(D_v c_v) = δS/S
δγ/γ = δB/B − δS/S

The two slopes come from different crystals and have independent errors. Hence γ has the relative error √[(σ_S/S)² + (σ_B/B)²] = 3.6 percent. From counting alone:

D_v c_v = (5.81 ± 0.15) in units of 10⁻¹⁹ m²/s
γ = 1.00 ± 0.04 J/m²

The two errors are linked, because a slope S read too high raises D_v c_v and lowers γ. Their correlation coefficient is −(σ_S/S)/√[(σ_S/S)² + (σ_B/B)²] = −0.72.

Length scale. Suppose every length is read too large by the same small fraction m. Then S rises by 2m and B by 3m, so γ rises by m and D_v c_v by 2m.

Temperature mismatch. The cancellation in B/S needs equal temperatures. Let D_v c_v vary as exp(−Q/k_BT), with an assumed Q = 1.5 eV, and let the void crystal be hotter by δT. Since B varies as D_v c_v/T,

δγ/γ = (Q/k_BT − 1) δT/T.

A mismatch of 1 K shifts γ by 5.6 percent, which is more than the counting error.

Elastic constants. γ is proportional to μ/(1 − ν). Replacing the Voigt average by the Reuss average, μ = 5(C₁₁ − C₁₂)C₄₄/[4 × C₄₄ + 3(C₁₁ − C₁₂)], lowers γ by 0.76 percent.

Stored vacancies. X contains N once and R* twice, so its relative error is √[(σ_N/N)² + 4ε_L²] = 5.5 percent.

8. Do the readings fit the model?

Size distribution. The loop formula gives Φ(5/4) = 0.254, and the void formula gives 0.0839. The count gives 0.243. If the threshold is treated as fixed, the count has standard deviation √[Φ(1 − Φ)/n] as a fraction. The count lies 0.71 standard deviations from the loop value and 17 from the void value. It therefore agrees with the loop law and rules out the void law for this crystal.

Conservation. The two values of X differ by 1.5 percent. This is less than the standard error of their ratio, √2 times the error of one value.

Small excess energy. At reading 1 the excess energy per vacancy, divided by k_BT, is 0.056 for a loop of mean radius, with an assumed r₀ = 0.3 nm. For a void of mean radius it is 0.097. Both are below one tenth.

Logarithm. At reading 5 a loop of twice the mean radius has L*/L = 0.93, where the derivation puts 1.

Distance between loops. The capacitance of a mean loop times N^(1/3) is 0.061 at reading 5. Since N R*² is constant, R*N^(1/3) grows as R*^(1/3), so the loops come closer together relative to their size as they ripen. For voids N R*³ is constant, and this ratio stays fixed.